# Bonding and antibonding STM images of a symmetric Si(001) dimer: verification in Python

```python
"""STM images of a symmetric two-orbital dimer (Si(001)-like), s-wave tip.
Result under test: the empty antibonding state pi* has a node on the midplane,
and the filled bonding state pi shows ONE maximum if and only if a^2 Q(r) <= 1,
  Q = 5/r^2 + kappa^2 (1+u)/(3+3u+u^2),  u = kappa r,  r^2 = a^2 + z^2.
Symbols: a half dimer length, z height of tip centre above the atoms,
kappa vacuum decay constant, t hopping strength (all in nm, 1/nm, eV).
Each dangling bond has the vacuum tail phi = z (1+kappa r) exp(-kappa r)/r^3.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.ndimage import maximum_filter
from scipy.optimize import brentq, minimize_scalar


def decay(depth_eV):
    return np.sqrt(2 * sc.m_e * depth_eV * sc.e) / sc.hbar * 1e-9


def phi(x, y, z, k):
    r = np.sqrt(x * x + y * y + z * z)
    return z * (1 + k * r) * np.exp(-k * r) / r**3


def Q(r, k):
    u = k * r
    return 5 / r**2 + k * k * (1 + u) / (3 + 3 * u + u * u)


def density(x, y, z, k, c, half):
    """Density of the state c[0]*left + c[1]*right."""
    return (c[0] * phi(x + half, y, z, k) + c[1] * phi(x - half, y, z, k))**2


def merge_height(half, k):
    return brentq(lambda z: half**2 * Q(np.hypot(half, z), k) - 1,
                  half, 100 * half)


def count_maxima(v):
    return int(np.sum((v[1:-1] > v[:-2]) & (v[1:-1] > v[2:])))


# ---------------- parameters (rough Si(001)-like values) ----------------
d, W, t, z0 = 0.23, 4.8, 0.30, 0.60
a = d / 2
grid = np.arange(-900, 901) * 0.001

# ---------------- two-orbital states ----------------
H = np.array([[0, -t], [-t, 0]])
E, C = np.linalg.eigh(H)
bond, anti = C[:, 0], C[:, 1]
S = 0.1
ES, CS = eigh(H, np.array([[1, S], [S, 1]]))
assert np.allclose(ES, [-t / (1 + S), t / (1 - S)])
assert np.allclose(CS[0] / CS[1], [1, -1])
kf, ke = decay(W - E[0]), decay(W - E[1])

# ---------------- vacuum equation for the tail ----------------
p0, e = np.array([0.11, 0.07, 0.52]), 1e-3
lap = sum(phi(*(p0 + e * v), kf) + phi(*(p0 - e * v), kf) - 2 * phi(*p0, kf)
          for v in np.eye(3)) / e**2
assert abs(lap / (kf**2 * phi(*p0, kf)) - 1) < 1e-3  # O(e^2) error

# ---------------- curvature and merging criterion ----------------
r0 = np.hypot(a, z0)
u0 = kf * r0
q1_over_h = (3 + 3 * u0 + u0**2) / (r0**2 * (1 + u0))
aQ = a * a * Q(r0, kf)


def amp(x, y):
    return phi(x + a, y, z0, kf) + phi(x - a, y, z0, kf)


curv_x = (amp(e, 0) + amp(-e, 0) - 2 * amp(0, 0)) / e**2 / amp(0, 0)
curv_y = (amp(0, e) + amp(0, -e) - 2 * amp(0, 0)) / e**2 / amp(0, 0)
assert abs(curv_x / (q1_over_h * (aQ - 1)) - 1) < 1e-3
assert abs(curv_y / (-q1_over_h) - 1) < 1e-3
elongation = 1 / np.sqrt(1 - aQ)
assert abs(np.sqrt(curv_y / curv_x) / elongation - 1) < 1e-3

for k in (7.0, kf, 16.0):
    for half in (0.09, a, 0.15):
        zc = merge_height(half, k)
        assert 2 * half < zc
        for factor, peaks in ((0.7, 2), (0.95, 2), (1.05, 1), (1.5, 1)):
            prof = density(grid, 0, factor * zc, k, bond, half)
            assert count_maxima(prof) == peaks
        s = np.linspace(0, np.sqrt(3) * zc, 201)
        assert np.all(np.diff(s * Q(np.hypot(s, zc), k), 2) < 0)
zc = merge_height(a, kf)
zc_direct = brentq(lambda z: density(e, 0, z, kf, bond, a)
                   / density(0, 0, z, kf, bond, a) - 1, 0.15, 0.6)
assert abs(zc_direct / zc - 1) < 1e-3
X, Y = np.meshgrid(np.arange(-60, 61) * 0.01, np.arange(-60, 61) * 0.01)
bean = density(X, Y, z0, kf, bond, a)
assert np.sum(maximum_filter(bean, size=3) == bean) == 1

# ---------------- widths of the bean, lobes of pi* ----------------
top = density(0, 0, z0, kf, bond, a)
wx = 2 * brentq(lambda x: density(x, 0, z0, kf, bond, a) - top / 2, 0, 1)
wy = 2 * brentq(lambda y: density(0, y, z0, kf, bond, a) - top / 2, 0, 1)
assert wx > wy


def lobe(z, k):
    res = minimize_scalar(lambda x: -density(x, 0, z, k, anti, a)
                          / density(a, 0, z, k, anti, a),
                          bounds=(0, 0.8), method="bounded",
                          options={"xatol": 1e-9})
    return res.x


for z in (0.2, 0.4, z0, 0.8):
    prof = density(grid, 0, z, ke, anti, a)
    assert count_maxima(prof) == 2 and lobe(z, ke) > a
    assert density(0, 0.05, z, ke, anti, a) < 1e-20 * prof.max()
xl = lobe(z0, ke)
lobe_top = density(xl, 0, z0, ke, anti, a)
z_low = 0.20
low = density(grid, 0, z_low, kf, bond, a)

# ---------------- constant-current dip with a flat background ----------------
b = 0.05
z_node = brentq(lambda z: density(0, 0, z, ke, anti, a) / lobe_top
                + b * np.exp(-2 * ke * (z - z0)) - (1 + b), 0.2, z0)
dip = np.log((1 + b) / b) / (2 * ke)
assert abs((z0 - z_node) - dip) < 1e-8

# ---------------- admixture of the other state ----------------
p_crit = (1 - aQ) / (1 - aQ + a * a * q1_over_h)


def mixed(x, p, k):
    return ((1 - p) * density(x, 0, z0, k, bond, a)
            + p * density(x, 0, z0, k, anti, a))


assert mixed(e, 0.98 * p_crit, kf) < mixed(0, 0.98 * p_crit, kf)
assert mixed(e, 1.02 * p_crit, kf) > mixed(0, 1.02 * p_crit, kf)
incoherent_peaks = count_maxima(mixed(grid, 0.5, kf))

# level asymmetry of a buckled dimer, averaged over rapid flips
Delta, dz = 0.60, 0.07
_, B = np.linalg.eigh(np.array([[-Delta / 2, -t], [-t, Delta / 2]]))
p_buck = (1 - 2 * t / np.sqrt(Delta**2 + 4 * t**2)) / 2


def flipped(x, c, k, rise):
    """Left atom raised by rise/2, right lowered; mirror images averaged."""
    def one(s):
        return (c[0] * phi(s + a, 0, z0 - rise / 2, k)
                + c[1] * phi(s - a, 0, z0 + rise / 2, k))**2
    return (one(x) + one(-x)) / 2


assert np.allclose(flipped(grid, B[:, 0], kf, 0), mixed(grid, p_buck, kf),
                   rtol=1e-9, atol=0)
assert np.allclose(flipped(grid, B[:, 1], ke, 0), mixed(grid, 1 - p_buck, ke),
                   rtol=1e-9, atol=0)
mid = len(grid) // 2
empty_level = flipped(grid, B[:, 1], ke, 0)
empty_both = flipped(grid, B[:, 1], ke, dz)
filled_both = flipped(grid, B[:, 0], kf, dz)

# on-site repulsion: one up and one down electron on two sites
U = 1.0
H2 = np.kron(H, np.eye(2)) + np.kron(np.eye(2), H) + np.diag([U, 0, 0, U])
ground = np.linalg.eigh(H2)[1][:, 0].reshape(2, 2)
p_corr = float(np.sum((anti @ ground)**2))
assert abs(p_corr - (1 - 4 * t / np.sqrt(U**2 + 16 * t**2)) / 2) < 1e-10
corr_peaks = count_maxima(mixed(grid, p_corr, kf))

# ---------------- other neglected effects ----------------
bias = 1.5
kf_bias, ke_bias = decay(W + t - bias / 2), decay(W - t + bias / 2)
row = 0.384
neighbours = 2 * density(0, row, z0, kf, bond, a) / top
eta = 0.10
slope = (phi(e - a, 0, z0, ke) - phi(e + a, 0, z0, ke)) / e / np.sqrt(2)
p_tip = eta * (slope / ke)**2 / lobe_top
T = 300.0
thermal = 1 / (np.exp(t * sc.e / (sc.k * T)) + 1)

# ---------------- output ----------------
print(f"dimer length d = {d:.3f} nm, half length a = {a:.3f} nm")
print(f"mean level below vacuum = {W:.2f} eV, hopping t = {t:.2f} eV")
print(f"energies pi, pi* = {E[0]:.3f}, {E[1]:.3f} eV")
print(f"with overlap S = {S:.2f}: {ES[0]:.4f}, {ES[1]:.4f} eV")
print(f"decay constant pi = {kf:.3f} 1/nm, pi* = {ke:.3f} 1/nm")
print(f"tip height z = {z0:.3f} nm, r = {r0:.4f} nm, u = {u0:.3f}")
print(f"Q = {Q(r0, kf):.3f} 1/nm^2, a^2 Q = {aQ:.4f}")
print(f"critical merging height = {zc:.4f} nm")
print(f"same from direct density curvature = {zc_direct:.4f} nm")
print(f"curvature elongation of bean = {elongation:.3f}")
print(f"bean full width at half maximum, along dimer = {wx:.4f} nm")
print(f"bean full width at half maximum, across dimer = {wy:.4f} nm")
print(f"pi at z = {z_low:.2f} nm: number of maxima = {count_maxima(low)}")
print(f"pi at z = {z_low:.2f} nm: centre/peak = {low[mid]/low.max():.4f}")
print(f"pi* lobe separation at z = {z0:.2f} nm: {2*xl:.4f} nm")
print(f"pi* lobe / pi centre density = {lobe_top/top:.4f}")
print(f"flat background fraction b = {b:.2f}, dip depth = {dip:.4f} nm")
print(f"tip height over node at constant current = {z_node:.4f} nm")
print(f"critical pi* admixture in filled image = {p_crit:.4f}")
print(f"incoherent sum (p = 0.5): number of maxima = {incoherent_peaks}")
print(f"buckling level asymmetry = {Delta:.2f} eV, p = {p_buck:.4f}")
print("flip-averaged empty image, centre/peak, levels only = "
      f"{empty_level[mid]/empty_level.max():.4f}")
print(f"buckling height difference = {dz:.3f} nm")
print("flip-averaged empty image, centre/peak, levels+heights = "
      f"{empty_both[mid]/empty_both.max():.4f}")
print("flip-averaged empty image, maxima: levels only, levels+heights = "
      f"{count_maxima(empty_level)}, {count_maxima(empty_both)}")
print("flip-averaged filled image, maxima, levels+heights = "
      f"{count_maxima(filled_both)}")
print(f"repulsion U = {U:.2f} eV, pi* admixture p = {p_corr:.4f}")
print(f"filled image with that admixture: maxima = {corr_peaks}")
print(f"bias magnitude = {bias:.2f} V, mean-barrier decay constants: "
      f"pi {kf_bias:.3f}, pi* {ke_bias:.3f} 1/nm")
print(f"critical merging height under bias = {merge_height(a, kf_bias):.4f} nm")
print(f"dimer spacing in row = {row:.3f} nm, two neighbours' density"
      f" / own at centre = {neighbours:.4f}")
print(f"p-wave tip weight = {eta:.2f}: pi* centre / s-wave lobe = {p_tip:.4f}")
print(f"thermal occupation of pi* at {T:.0f} K = {thermal:.2e}")
print("PASS")
```

Output:

```
dimer length d = 0.230 nm, half length a = 0.115 nm
mean level below vacuum = 4.80 eV, hopping t = 0.30 eV
energies pi, pi* = -0.300, 0.300 eV
with overlap S = 0.10: -0.2727, 0.3333 eV
decay constant pi = 11.570 1/nm, pi* = 10.868 1/nm
tip height z = 0.600 nm, r = 0.6109 nm, u = 7.068
Q = 27.959 1/nm^2, a^2 Q = 0.3698
critical merging height = 0.2864 nm
same from direct density curvature = 0.2864 nm
curvature elongation of bean = 1.260
bean full width at half maximum, along dimer = 0.4139 nm
bean full width at half maximum, across dimer = 0.3394 nm
pi at z = 0.20 nm: number of maxima = 2
pi at z = 0.20 nm: centre/peak = 0.8017
pi* lobe separation at z = 0.60 nm: 0.4239 nm
pi* lobe / pi centre density = 0.2495
flat background fraction b = 0.05, dip depth = 0.1401 nm
tip height over node at constant current = 0.4599 nm
critical pi* admixture in filled image = 0.6593
incoherent sum (p = 0.5): number of maxima = 1
buckling level asymmetry = 0.60 eV, p = 0.1464
flip-averaged empty image, centre/peak, levels only = 0.7826
buckling height difference = 0.070 nm
flip-averaged empty image, centre/peak, levels+heights = 0.0003
flip-averaged empty image, maxima: levels only, levels+heights = 2, 2
flip-averaged filled image, maxima, levels+heights = 1
repulsion U = 1.00 eV, pi* admixture p = 0.1159
filled image with that admixture: maxima = 1
bias magnitude = 1.50 V, mean-barrier decay constants: pi 10.685, pi* 11.739 1/nm
critical merging height under bias = 0.2795 nm
dimer spacing in row = 0.384 nm, two neighbours' density / own at centre = 0.0764
p-wave tip weight = 0.10: pi* centre / s-wave lobe = 0.0524
thermal occupation of pi* at 300 K = 9.12e-06
PASS
```
